# Quadratic bead-number convergence of the centroid free-energy barrier for hydrogen: verification in Python

```python
"""
Result under test: for a smooth potential V, the P-bead centroid free energy obeys
    F_P(q) - F(q) = C(q)/P^2 + O(P^-4),
    C(q) = -(hbar^2 beta^2 / 24 m) * [ Var_q(V') + kT F''(q) ].
q: centroid (mean position of the imaginary-time path); beta = 1/kT; m: mass;
Var_q(V'): variance of V' at one imaginary time among paths with centroid q;
F(q) = -kT ln(lambda rho(q)), rho: centroid density, lambda: thermal wavelength.
Exact side: rho(q) = int dk/(2 pi) exp(ikq) Tr exp(-beta H - i k x), oscillator basis.
Bead side: products of short-time Gaussian kernels on a position grid.
Internal units: eV and angstrom. Model: V = V0 ((x/a)^2 - 1)^2, hydrogen atom.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

# ---------- model ----------
V0, a, temperature = 0.200, 0.60, 300.0
mass = sc.m_p + sc.m_e
hb2m = sc.hbar**2 / (mass * sc.e) * 1e20          # hbar^2/m in eV angstrom^2
kT = sc.k * temperature / sc.e
beta = 1.0 / kT
lam = np.sqrt(2 * np.pi * hb2m * beta)


def double_well(x):
    return V0 * ((x / a)**2 - 1)**2


# ---------- Fourier representation of the centroid constraint ----------
dk = 1.5
k = dk * np.arange(101)
weight = np.where(k == 0, 1.0, 2.0)


def to_centroid(g, q, n=0):
    """n-th q-derivative of int dk/(2 pi) exp(ikq) g(k), using g(-k) = conj g(k)."""
    terms = weight * (1j * k)**n * np.exp(1j * k * q) * g
    return dk / (2 * np.pi) * np.sum(terms).real


def free_energy(g, q):
    return -kT * np.log(lam * to_centroid(g, q))


def barrier(g):
    best = minimize_scalar(lambda q: free_energy(g, q), bounds=(0.3, 0.8),
                           method="bounded", options={"xatol": 1e-7})
    return free_energy(g, 0.0) - best.fun, best.x


# ---------- exact side: oscillator basis ----------
n_basis, n_big, width = 70, 84, 0.17
low = np.diag(np.sqrt(np.arange(1.0, n_big)), 1)
x_big = width / np.sqrt(2) * (low + low.T)
kin_big = -hb2m / 2 * (low - low.T) @ (low - low.T) / (2 * width**2)
well_big = x_big @ x_big / a**2 - np.eye(n_big)
slope_big = 4 * V0 / a**2 * x_big @ well_big


def cut(matrix):
    return matrix[:n_basis, :n_basis]


X = cut(x_big)
H = cut(kin_big + V0 * well_big @ well_big)
slope, slope_sq = cut(slope_big), cut(slope_big @ slope_big)
levels = np.linalg.eigvalsh(H)
Z, Z_slope, Z_slope_sq = (np.zeros(len(k), complex) for _ in range(3))
for i, kk in enumerate(k):
    boltz = expm(-beta * H - 1j * kk * X)
    Z[i] = np.trace(boltz)
    Z_slope[i] = np.sum(boltz * slope.T)
    Z_slope_sq[i] = np.sum(boltz * slope_sq.T)


def coefficient(q):
    """C(q), with the force variance and the curvature of F returned as well."""
    r0, r1, r2 = (to_centroid(Z, q, n) for n in range(3))
    mean = to_centroid(Z_slope, q) / r0
    variance = to_centroid(Z_slope_sq, q) / r0 - mean**2
    curvature = -kT * (r2 / r0 - (r1 / r0)**2)
    return -hb2m * beta**2 / 24 * (variance + kT * curvature), variance, curvature


# ---------- bead side: position grid ----------
h = 0.03
x = h * np.arange(-45, 46)
separation_sq = (x[:, None] - x[None, :])**2


def kernel(P):
    eps = beta / P
    return h / np.sqrt(2 * np.pi * hb2m * eps) * np.exp(-separation_sq / (2 * hb2m * eps))


def bead_traces(potential, P):
    free = kernel(P)
    out = np.zeros(len(k), complex)
    for i, kk in enumerate(k):
        half = np.exp(-(beta * potential + 1j * kk * x) / (2 * P))
        step = half[:, None] * free * half[None, :]
        out[i] = np.trace(np.linalg.matrix_power(step, P))
    return out


V_grid = double_well(x)

# Two bases give the same exact traces, with and without the constraint field.
index = np.arange(len(x))
gap = index[:, None] - index[None, :]
safe = np.where(gap == 0, 1, gap)
kin_grid = hb2m / 2 / h**2 * np.where(gap == 0, np.pi**2 / 3,
                                      2.0 * (-1.0)**np.abs(gap) / safe**2)
H_grid = kin_grid + np.diag(V_grid)
for i in (0, 12):
    other = np.trace(expm(-beta * H_grid - 1j * k[i] * np.diag(x)))
    assert abs(other - Z[i]) < 1e-8 * abs(Z[0])

# Three beads: direct constrained integral against the Fourier route.
q_test, P3 = 0.2, 3
eps3 = beta / P3
u = h * np.arange(-60, 61)
b1, b2 = q_test + u[:, None], q_test + u[None, :]
b3 = 3 * q_test - b1 - b2
spring = ((b1 - b2)**2 + (b2 - b3)**2 + (b3 - b1)**2) / (2 * hb2m * eps3)
action = spring + eps3 * (double_well(b1) + double_well(b2) + double_well(b3))
direct = 3 * h**2 * np.sum(np.exp(-action)) / (2 * np.pi * hb2m * eps3)**1.5
fourier3 = to_centroid(bead_traces(V_grid, P3), q_test)
assert abs(direct / fourier3 - 1) < 1e-6

# Mean of V' (minus the mean force) at fixed centroid equals the slope of F.
d = 1e-3
slope_fd = (free_energy(Z, 0.3 + d) - free_energy(Z, 0.3 - d)) / (2 * d)
slope_mean = to_centroid(Z_slope, 0.3) / to_centroid(Z, 0.3)
assert abs(slope_fd - slope_mean) < 1e-4 * abs(slope_mean)

# Harmonic well: free-energy differences are classical even with few beads.
stiff = 8 * V0 / a**2
g_harm = bead_traces(0.5 * stiff * x**2, 4)
rise = free_energy(g_harm, 0.2) - free_energy(g_harm, 0.0)
assert abs(rise - 0.5 * stiff * 0.2**2) < 1e-7

# ---------- convergence of the barrier ----------
exact_barrier, q_min = barrier(Z)
C_top, var_top, curv_top = coefficient(0.0)
C_min, var_min, curv_min = coefficient(q_min)
C_bar = C_top - C_min
beads = [8, 16, 32, 64, 128]
traces = {P: bead_traces(V_grid, P) for P in beads}
values = {P: barrier(traces[P])[0] for P in beads}
error = {P: values[P] - exact_barrier for P in beads}
order = {P: np.log2(abs(error[P // 2] / error[P])) for P in beads[1:]}
assert abs(order[128] - 2) < 0.01
assert abs(error[128] * 128**2 / C_bar - 1) < 2e-3
for q, C in ((0.0, C_top), (q_min, C_min)):
    shift = free_energy(traces[128], q) - free_energy(Z, q)
    assert abs(shift * 128**2 / C - 1) < 5e-3
rest = {P: error[P] - C_bar / P**2 for P in (32, 64)}
rest_order = np.log2(abs(rest[32] / rest[64]))
assert abs(rest_order - 4) < 0.2
richardson = (4 * values[32] - values[16]) / 3
assert abs(richardson - exact_barrier) < 0.1 * abs(error[32])

target = 1e-4
P_need = int(np.ceil(np.sqrt(abs(C_bar) / target)))
error_need = barrier(bead_traces(V_grid, P_need))[0] - exact_barrier
assert abs(error_need * P_need**2 / C_bar - 1) < 0.03

# ---------- role of symmetric factorisation ----------
row, col = int(np.argmin(abs(x - a))), int(np.argmin(abs(x)))
dens = expm(-beta * H_grid)
off = {"symmetric": [], "unsymmetric": []}
for P in (64, 128):
    full = np.exp(-beta * V_grid / P)
    half = np.sqrt(full)
    sym = np.linalg.matrix_power(half[:, None] * kernel(P) * half[None, :], P)
    uns = np.linalg.matrix_power(full[:, None] * kernel(P), P)
    assert abs(np.trace(uns) / np.trace(sym) - 1) < 1e-10
    off["symmetric"].append(abs(sym[row, col] - dens[row, col]))
    off["unsymmetric"].append(abs(uns[row, col] - dens[row, col]))
off_order = {name: np.log2(e[0] / e[1]) for name, e in off.items()}
assert abs(off_order["symmetric"] - 2) < 0.1
assert abs(off_order["unsymmetric"] - 1) < 0.2

# ---------- role of smoothness: periodic box, hbar = m = beta = 1 ----------
n_box, length = 400, 10.0
momentum = 2 * np.pi * np.fft.fftfreq(n_box, length / n_box)
dft = np.fft.fft(np.eye(n_box)) / np.sqrt(n_box)


def kinetic_function(f):
    return ((dft.conj().T * f) @ dft).real


site = np.arange(n_box)
shapes = {"smooth": 0.5 * (1 + np.cos(2 * np.pi * site / n_box)),
          "step": np.where(site < n_box // 2, 1.0, 0.0)}
box_order = {}
for name, pot in shapes.items():
    energies = np.linalg.eigvalsh(kinetic_function(momentum**2 / 2) + np.diag(pot))
    log_exact = np.log(np.sum(np.exp(-energies)))
    errs = []
    for P in (8, 16):
        half = np.exp(-pot / (2 * P))
        step = half[:, None] * kinetic_function(np.exp(-momentum**2 / (2 * P))) * half
        errs.append(np.log(np.trace(np.linalg.matrix_power(step, P))) - log_exact)
    box_order[name] = np.log2(abs(errs[0] / errs[1]))
assert abs(box_order["smooth"] - 2) < 0.05
assert abs(box_order["step"] - 1.5) < 0.1

# ---------- output ----------
w_well = np.sqrt(hb2m * stiff)
w_top = np.sqrt(hb2m * 4 * V0 / a**2)
print(f"classical barrier V0 = {1e3*V0:.1f} meV")
print(f"half distance between wells a = {a:.2f} angstrom")
print(f"temperature = {temperature:.0f} K, kT = {1e3*kT:.3f} meV")
print(f"hydrogen atom mass = {mass:.5e} kg")
print(f"hbar^2/m = {1e3*hb2m:.4f} meV angstrom^2")
print(f"harmonic quantum in the well = {1e3*w_well:.2f} meV")
print(f"harmonic quantum / kT = {beta*w_well:.3f} (no unit)")
print(f"barrier-top quantum = {1e3*w_top:.2f} meV")
print(f"crossover temperature = {w_top*sc.e/(2*np.pi*sc.k):.1f} K")
for n in range(3):
    print(f"exact level E{n} = {1e3*levels[n]:.3f} meV")
print(f"exact centroid minimum q* = {q_min:.4f} angstrom")
print(f"exact centroid barrier = {1e3*exact_barrier:.5f} meV")
print(f"  the same = {exact_barrier*sc.e*sc.N_A/1e3:.4f} kJ/mol")
for name, var, curv, C in (("top", var_top, curv_top, C_top),
                           ("minimum", var_min, curv_min, C_min)):
    print(f"{name}: force variance = {1e6*var:.4e} meV^2/angstrom^2")
    print(f"{name}: curvature F'' = {1e3*curv:.2f} meV/angstrom^2")
    print(f"{name}: coefficient C = {1e3*C:.4f} meV")
print(f"barrier coefficient C(0)-C(q*) = {1e3*C_bar:.4f} meV")
for P in beads:
    print(f"P = {P}: barrier = {1e3*values[P]:.5f} meV, error = {1e3*error[P]:.5f} meV")
for P in beads[1:]:
    print(f"observed order, P = {P//2} to {P}: {order[P]:.4f}")
print(f"P^2 * error at P = 128: {1e3*error[128]*128**2:.4f} meV")
print(f"order of remainder, P = 32 to 64: {rest_order:.3f}")
print(f"Richardson value from P = 16, 32: {1e3*richardson:.5f} meV")
print(f"Richardson error: {1e3*(richardson-exact_barrier):.5f} meV")
print(f"beads predicted for {1e3*target:.1f} meV error: {P_need}")
print(f"actual error with P = {P_need}: {1e3*error_need:.5f} meV")
print(f"barrier-weight factor from P = 8 error: {np.exp(-beta*error[8]):.4f}")
print(f"off-diagonal order, symmetric: {off_order['symmetric']:.3f}")
print(f"off-diagonal order, unsymmetric: {off_order['unsymmetric']:.3f}")
print(f"periodic box order, smooth potential: {box_order['smooth']:.3f}")
print(f"periodic box order, step potential: {box_order['step']:.3f}")
print("all assertions hold")
```

It prints:

```
classical barrier V0 = 200.0 meV
half distance between wells a = 0.60 angstrom
temperature = 300 K, kT = 25.852 meV
hydrogen atom mass = 1.67353e-27 kg
hbar^2/m = 4.1477 meV angstrom^2
harmonic quantum in the well = 135.77 meV
harmonic quantum / kT = 5.252 (no unit)
barrier-top quantum = 96.01 meV
crossover temperature = 177.3 K
exact level E0 = 64.469 meV
exact level E1 = 64.819 meV
exact level E2 = 170.039 meV
exact centroid minimum q* = 0.5749 angstrom
exact centroid barrier = 160.41461 meV
  the same = 15.4777 kJ/mol
top: force variance = 6.3393e+04 meV^2/angstrom^2
top: curvature F'' = -1908.34 meV/angstrom^2
top: coefficient C = -3.6355 meV
minimum: force variance = 1.8209e+05 meV^2/angstrom^2
minimum: curvature F'' = 3956.26 meV/angstrom^2
minimum: coefficient C = -73.5345 meV
barrier coefficient C(0)-C(q*) = 69.8990 meV
P = 8: barrier = 161.44280 meV, error = 1.02820 meV
P = 16: barrier = 160.68334 meV, error = 0.26874 meV
P = 32: barrier = 160.48259 meV, error = 0.06799 meV
P = 64: barrier = 160.43166 meV, error = 0.01705 meV
P = 128: barrier = 160.41887 meV, error = 0.00427 meV
observed order, P = 8 to 16: 1.9359
observed order, P = 16 to 32: 1.9829
observed order, P = 32 to 64: 1.9956
observed order, P = 64 to 128: 1.9989
P^2 * error at P = 128: 69.8814 meV
order of remainder, P = 32 to 64: 3.992
Richardson value from P = 16, 32: 160.41568 meV
Richardson error: 0.00107 meV
beads predicted for 0.1 meV error: 27
actual error with P = 27: 0.09534 meV
barrier-weight factor from P = 8 error: 0.9610
off-diagonal order, symmetric: 1.999
off-diagonal order, unsymmetric: 1.029
periodic box order, smooth potential: 2.000
periodic box order, step potential: 1.497
all assertions hold
```
